# Surface phonon of a polar substrate under a polarizable sheet: test program

```python
"""
Result under test: a polar substrate covered by a polarizable sheet has
  (w/wT)^2 = (eps_s + u)/(eps_inf + u),  u = 1 + 2*r0*q.
eps_s, eps_inf: static and electronic relative permittivities; wT: transverse
frequency; q: in-plane wavevector; r0: screening length of the suspended sheet,
half its in-plane susceptibility. u is the effective permittivity seen above.
The independent model has explicit ionic polarization in cells, with a
numerical Poisson solution. Its lengths are in units of 1/q.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import wofz

eps_s, eps_inf = 3.9, 2.5
r0_nm, q_nm = 4.0, 0.5
phonon_meV, temperature = 60.0, 300.0
gap_nm, slab_nm, slab_perp = 0.3, 0.6, 6.0
strength = eps_s - eps_inf
x = r0_nm * q_nm
meV = const.e * 1e-3


def mode_ratio(u):
    return np.sqrt((eps_s + u) / (eps_inf + u))


def through_layer(u, parallel, perpendicular, thickness_q):
    g = np.sqrt(parallel * perpendicular)
    t = np.tanh(thickness_q * np.sqrt(parallel / perpendicular))
    return g * (u + g * t) / (g + u * t)


# ---- Numerical Poisson problem and ionic dynamical matrix ----
CELLS, WIDTH = 240, 0.05


def poisson(layers, sheet_node=None, susceptibility_q=0.0):
    """Each layer: number of cells, cell width, parallel and normal eps."""
    widths = np.concatenate([np.full(n, h) for n, h, a, b in layers])
    parallel = np.concatenate([np.full(n, a) for n, h, a, b in layers])
    normal = np.concatenate([np.full(n, b) for n, h, a, b in layers])
    count = len(widths)
    left = np.eye(count, count + 1)
    right = np.eye(count, count + 1, k=1)
    grad_z = ((right - left) / np.sqrt(widths)[:, None])[:, 1:-1]
    grad_x = ((right + left) * np.sqrt(widths)[:, None] / 2)[:, 1:-1]
    matrix = grad_z.T @ (normal[:, None] * grad_z)
    matrix += grad_x.T @ (parallel[:, None] * grad_x)
    if sheet_node is not None:
        matrix[sheet_node - 1, sheet_node - 1] += susceptibility_q
    return matrix, grad_x, grad_z


def lattice_surface_mode(upper, sheet_node=None, susceptibility_q=0.0):
    layers = [(CELLS, WIDTH, eps_inf, eps_inf)] + upper
    matrix, gx, gz = poisson(layers, sheet_node, susceptibility_q)
    gradient = np.vstack([gx[:CELLS], gz[:CELLS]])
    dynamic = np.eye(2 * CELLS) + strength * (
        gradient @ np.linalg.solve(matrix, gradient.T))
    frequencies = np.sqrt(np.linalg.eigvalsh((dynamic + dynamic.T) / 2))
    longitudinal = np.sqrt(eps_s / eps_inf)
    inside = frequencies[(frequencies > 1 + 1e-6)
                         & (frequencies < longitudinal - 1e-6)]
    assert len(inside) == 1
    return inside[0]


vacuum = [(CELLS, WIDTH, 1.0, 1.0)]
scan = [0.0, 0.5, 1.0, 2.0, 4.0]
lattice_scan = [lattice_surface_mode(vacuum, CELLS, 2 * value)
                for value in scan]
for value, numerical in zip(scan, lattice_scan):
    assert abs(numerical - mode_ratio(1 + 2 * value)) < 1e-7

u_cover = 1 + 2 * x
bare, covered = mode_ratio(1.0), mode_ratio(u_cover)
assert abs(bare - 1.183) < 0.0005
assert abs(covered - 1.089) < 0.0005
assert abs(mode_ratio(1e9) - 1) < 1e-8

# Suspended thin dielectric slab: does its screening obey 1 + r0*q?
thin = 0.001
thin_eps = 1 + 2 * x / (2 * thin)
center = CELLS + 1
potentials = []
for permittivity in (1.0, thin_eps):
    operator = poisson(vacuum + [(2, thin, permittivity, permittivity)]
                       + vacuum)[0]
    source = np.zeros(len(operator))
    source[center - 1] = 1.0
    potentials.append(np.linalg.solve(operator, source)[center - 1])
suspended_screening = potentials[0] / potentials[1]
assert abs(suspended_screening - (1 + x)) < 0.01

# Potential made by the same surface charge without and with the sheet
surface_potential = []
for load in (0.0, 2 * x):
    operator = poisson([(CELLS, WIDTH, eps_inf, eps_inf)] + vacuum,
                       CELLS, load)[0]
    source = np.zeros(len(operator))
    source[CELLS - 1] = 1.0
    surface_potential.append(np.linalg.solve(operator, source)[CELLS - 1])
potential_factor = surface_potential[1] / surface_potential[0]
assert abs(potential_factor - (eps_inf + 1) / (eps_inf + u_cover)) < 1e-7

# ---- Gap and finite thickness ----
u_gap = through_layer(u_cover, 1.0, 1.0, gap_nm * q_nm)
gap_mode = mode_ratio(u_gap)
gap_cells = round(gap_nm * q_nm / WIDTH)
gap_lattice = lattice_surface_mode(vacuum, CELLS + gap_cells, 2 * x)
assert abs(gap_lattice - gap_mode) < 1e-4  # finite cell width

slab_parallel = 1 + 2 * r0_nm / slab_nm
u_slab = through_layer(1.0, slab_parallel, slab_perp, slab_nm * q_nm)
slab_mode = mode_ratio(u_slab)
slab_cells = round(slab_nm * q_nm / WIDTH)
slab_lattice = lattice_surface_mode(
    [(slab_cells, WIDTH, slab_parallel, slab_perp)] + vacuum)
assert abs(slab_lattice - slab_mode) < 1e-4  # finite cell width

# ---- Two polar modes of the oxide, rough division of the strength ----
two_energies = np.array([60.0, 140.0])
middle_eps = 3.0
two_strengths = np.array([eps_s - middle_eps, middle_eps - eps_inf])


def two_modes(u):
    def condition(energy):
        return eps_inf + u + np.sum(
            two_strengths * two_energies**2 / (two_energies**2 - energy**2))
    roots = np.array([brentq(condition, 60.0001, 139.9999),
                      brentq(condition, 140.0001, 300.0)])
    coupling = two_energies * np.sqrt(two_strengths)
    matrix = np.diag(two_energies**2) + np.outer(coupling, coupling) / (
        eps_inf + u)
    assert np.allclose(roots, np.sqrt(np.linalg.eigvalsh(matrix)), rtol=1e-8)
    return roots


two_bare, two_covered = two_modes(1.0), two_modes(u_cover)

# ---- Phonon damping ----
damping_meV = 5.0
covered_meV, bare_meV = covered * phonon_meV, bare * phonon_meV
total = eps_inf + u_cover
damped_roots = np.roots([-total, -1j * damping_meV * total,
                         (total + strength) * phonon_meV**2])
damped = damped_roots[np.argmax(damped_roots.real)]
assert abs(damped.real - np.sqrt(covered_meV**2 - damping_meV**2 / 4)) < 1e-8
assert abs(-2 * damped.imag - damping_meV) < 1e-8

# ---- Thermal free carriers in the sheet ----
mass = 0.5 * const.m_e
q = q_nm * 1e9
thermal = const.k * temperature
speed = np.sqrt(thermal / mass)
recoil = const.hbar**2 * q**2 / (2 * mass)


def response_per_carrier(energy):
    spread = np.sqrt(2) * const.hbar * q * speed

    def average_inverse(value):
        return -1j * np.sqrt(np.pi) * wofz(value / spread) / spread
    return average_inverse(energy - recoil) - average_inverse(energy + recoil)


# Direct occupation-difference integral at a complex energy
test_energy = (covered_meV + 5j) * meV
k_spread = mass * speed / const.hbar
k = np.linspace(-12 * k_spread - q, 12 * k_spread, 40001)


def occupation(k_value):
    return np.exp(-k_value**2 / (2 * k_spread**2)) / (
        np.sqrt(2 * np.pi) * k_spread)


transition = const.hbar**2 * (2 * k * q + q**2) / (2 * mass)
direct = np.sum((occupation(k) - occupation(k + q))
                / (test_energy - transition)) * (k[1] - k[0])
assert abs(direct / response_per_carrier(test_energy) - 1) < 1e-6


def carrier_change(density_cm2):
    return (-const.e**2 / (const.epsilon_0 * q) * density_cm2 * 1e4
            * response_per_carrier(covered_meV * meV))


off_density, on_density = 1e10, 1e12
change_off, change_on = carrier_change(off_density), carrier_change(on_density)
off_mode = mode_ratio(u_cover + change_off)
thermal_density = 2 * mass * thermal / (np.pi * const.hbar**2) * 1e-4
degeneracy = on_density / thermal_density
assert degeneracy < 0.2

# ---- Electronic dispersion, retardation and thermal occupation ----
sheet_gap_eV = 2.0
r0_rise = 1 / (1 - (covered_meV / (1000 * sheet_gap_eV))**2) - 1
dispersion_mode = mode_ratio(1 + 2 * x * (1 + r0_rise))
retardation = (covered_meV * meV / (const.hbar * const.c * q))**2
assert retardation < 1e-4


def bose(energy_meV):
    result = 1 / np.expm1(energy_meV * meV / thermal)
    levels = np.arange(200)
    weights = np.exp(-levels * energy_meV * meV / thermal)
    assert abs(np.sum(levels * weights) / np.sum(weights) - result) < 1e-10
    return result


bare_occupation, covered_occupation = bose(bare_meV), bose(covered_meV)

print(f"static, electronic permittivity: {eps_s}, {eps_inf}")
print(f"screening length: {r0_nm:.1f} nm")
print(f"wavevector: {q_nm:.1f} nm^-1")
print(f"screening length times wavevector: {x:.1f}")
print(f"transverse phonon: {phonon_meV:.1f} meV")
print(f"temperature: {temperature:.0f} K")
print(f"effective permittivity above, covered: {u_cover:.1f}")
print(f"squared ratio, bare: {bare**2:.4f}")
print(f"squared ratio, covered: {covered**2:.4f}")
print(f"frequency ratio, bare: {bare:.4f}")
print(f"frequency ratio, covered: {covered:.4f}")
print(f"cell-model ratio, bare: {lattice_scan[0]:.4f}")
print(f"cell-model ratio, covered: {lattice_scan[3]:.4f}")
print(f"bulk longitudinal ratio: {np.sqrt(eps_s / eps_inf):.4f}")
print(f"ratio if susceptibility*q were 2: {mode_ratio(1 + x):.4f}")
print(f"suspended thin-slab screening: {suspended_screening:.3f}")
print(f"surface-charge potential factor: {potential_factor:.4f}")
print(f"added stiffness / wT^2, bare: {bare**2 - 1:.4f}")
print(f"added stiffness / wT^2, covered: {covered**2 - 1:.4f}")
for value, numerical in zip(scan, lattice_scan):
    print(f"cell-model ratio at r0*q={value:.1f}: {numerical:.4f}")
print(f"surface phonon, bare: {bare_meV:.2f} meV")
print(f"surface phonon, covered: {covered_meV:.2f} meV")
print(f"covered phonon: {covered_meV * meV / const.h / 1e12:.2f} THz")
print(f"lowering: {bare_meV - covered_meV:.2f} meV")
print(f"thermal occupation, bare: {bare_occupation:.4f}")
print(f"thermal occupation, covered: {covered_occupation:.4f}")
print(f"vacuum gap tested: {gap_nm:.1f} nm")
print(f"effective permittivity with gap: {u_gap:.3f}")
print(f"frequency ratio with gap: {gap_mode:.4f}")
print(f"slab thickness: {slab_nm:.1f} nm")
print(f"slab eps parallel, normal: {slab_parallel:.2f}, {slab_perp:.1f}")
print(f"frequency ratio with slab: {slab_mode:.4f}")
print(f"two-mode oxide TO: {two_energies[0]:.0f}, {two_energies[1]:.0f} meV")
print(f"static permittivity with upper mode alone: {middle_eps:.1f}")
print(f"two modes, bare: {two_bare[0]:.2f}, {two_bare[1]:.2f} meV")
print(f"two modes, covered: {two_covered[0]:.2f}, {two_covered[1]:.2f} meV")
print(f"phonon full width: {damping_meV:.1f} meV")
print(f"covered phonon with damping: {damped.real:.2f} meV")
print(f"carrier mass: {mass / const.m_e:.1f} electron masses")
print(f"depleted, conducting: {off_density:.0e}, {on_density:.0e} cm^-2")
print(f"change of u, depleted: {change_off.real:.4f}{change_off.imag:+.4f}i")
print(f"change of u, conducting: {change_on.real:.3f}{change_on.imag:+.3f}i")
print(f"real frequency ratio, depleted: {off_mode.real:.4f}")
print(f"density / thermal state density: {degeneracy:.3f}")
print(f"sheet electronic gap: {sheet_gap_eV:.1f} eV")
print(f"screening-length rise by dispersion: {100 * r0_rise:.3f} %")
print(f"frequency ratio with dispersion: {dispersion_mode:.4f}")
print(f"retardation parameter (w/cq)^2: {retardation:.1e}")
print("done: every assertion held")
```

Printed output:

```
static, electronic permittivity: 3.9, 2.5
screening length: 4.0 nm
wavevector: 0.5 nm^-1
screening length times wavevector: 2.0
transverse phonon: 60.0 meV
temperature: 300 K
effective permittivity above, covered: 5.0
squared ratio, bare: 1.4000
squared ratio, covered: 1.1867
frequency ratio, bare: 1.1832
frequency ratio, covered: 1.0893
cell-model ratio, bare: 1.1832
cell-model ratio, covered: 1.0893
bulk longitudinal ratio: 1.2490
ratio if susceptibility*q were 2: 1.1201
suspended thin-slab screening: 3.001
surface-charge potential factor: 0.4667
added stiffness / wT^2, bare: 0.4000
added stiffness / wT^2, covered: 0.1867
cell-model ratio at r0*q=0.0: 1.1832
cell-model ratio at r0*q=0.5: 1.1450
cell-model ratio at r0*q=1.0: 1.1201
cell-model ratio at r0*q=2.0: 1.0893
cell-model ratio at r0*q=4.0: 1.0591
surface phonon, bare: 70.99 meV
surface phonon, covered: 65.36 meV
covered phonon: 15.80 THz
lowering: 5.63 meV
thermal occupation, bare: 0.0686
thermal occupation, covered: 0.0867
vacuum gap tested: 0.3 nm
effective permittivity with gap: 2.952
frequency ratio with gap: 1.1211
slab thickness: 0.6 nm
slab eps parallel, normal: 14.33, 6.0
frequency ratio with slab: 1.0918
two-mode oxide TO: 60, 140 meV
static permittivity with upper mode alone: 3.0
two modes, bare: 66.20, 150.15 meV
two modes, covered: 63.23, 144.71 meV
phonon full width: 5.0 meV
covered phonon with damping: 65.31 meV
carrier mass: 0.5 electron masses
depleted, conducting: 1e+10, 1e+12 cm^-2
change of u, depleted: -0.0345+0.0448i
change of u, conducting: -3.447+4.477i
real frequency ratio, depleted: 1.0897
density / thermal state density: 0.093
sheet electronic gap: 2.0 eV
screening-length rise by dispersion: 0.107 %
frequency ratio with dispersion: 1.0893
retardation parameter (w/cq)^2: 4.4e-07
done: every assertion held
```
